# A slab-truncated Coulomb kernel for neutral dipolar slabs: a program that tests the result

```python
"""Slab-truncated Coulomb kernel, tested on a neutral dipolar slab.

Result under test: with 1/r cut at |z| = L/2, the kernel on the supercell grid is
    v = 4 pi / G^2 * (1 - (-1)^n exp(-g L/2)),   G_z = 2 pi n / L,
with finite part -pi L^2/2 at G = 0. A neutral slab thinner than L/2 then has
the energy of an isolated slab. The ordinary kernel 4 pi/G^2 errs by
-2 pi p^2/(A L) for rigid charges in a cell much narrower than the empty gap.
Symbols: L cell height, g in-plane wavevector, A cell area, p normal dipole
per cell. Internal units are Hartree atomic units; nm is one nanometre in bohr.
Charges are Gaussians of standard deviation WIDTH.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erf

HA = sc.physical_constants["Hartree energy in eV"][0]
nm = 1e-9 / sc.physical_constants["Bohr radius"][0]
PI = np.pi
SIDE = 0.30 * nm
AREA = SIDE**2
WIDTH = 0.03 * nm
SPACING = 0.0125 * nm
Q_H = 0.33
HALF_HH = 0.076 * nm
HEIGHT_H = 0.059 * nm
LAYER_Z = 0.65 * nm
METAL = 0.80 * nm
TILT = 10.0
MAIN_L = 4.0 * nm


def slab_kernel(g, n, length):
    g2 = g**2 + (2 * PI * n / length)**2
    sign = 1 - 2 * (n % 2)
    safe = np.where(g2 == 0, 1.0, g2)
    value = 4 * PI / safe * (1 - sign * np.exp(-g * length / 2))
    return np.where(g2 == 0, -PI * length**2 / 2, value)


def bulk_kernel(g, n, length):
    g2 = g**2 + (2 * PI * n / length)**2
    return np.where(g2 == 0, 0.0, 4 * PI / np.where(g2 == 0, 1.0, g2))


def periodic_gaussian(centres, length, count):
    x = np.fft.fftfreq(count) * length
    d = x[None, :] - centres[:, None]
    total = sum(np.exp(-(d + m * length)**2 / (2 * WIDTH**2))
                for m in range(-2, 3))
    return total / (np.sqrt(2 * PI) * WIDTH)


def hartree(q, pos, length, kernel):
    """Energy per cell, z grid and planar-averaged potential by FFT."""
    nx = int(round(SIDE / SPACING))
    nz = int(round(length / SPACING))
    rho = np.einsum("i,ix,iy,iz->xyz", q,
                    periodic_gaussian(pos[:, 0], SIDE, nx),
                    periodic_gaussian(pos[:, 1], SIDE, nx),
                    periodic_gaussian(pos[:, 2], length, nz))
    ix = np.rint(np.fft.fftfreq(nx) * nx).astype(int)
    iz = np.rint(np.fft.fftfreq(nz) * nz).astype(int)
    g = 2 * PI / SIDE * np.hypot(ix[:, None], ix[None, :])
    v = kernel(g[:, :, None], iz[None, None, :], length)
    phi = np.fft.ifftn(np.fft.fftn(rho) * v).real
    dv = AREA * length / rho.size
    z = np.fft.fftfreq(nz) * length
    return 0.5 * dv * np.sum(rho * phi), z, phi.mean(axis=(0, 1))


# Square blocks of in-plane cells for direct real-space sums.
REACH = 120
cells = np.arange(-REACH, REACH + 1)
CX, CY = np.meshgrid(cells, cells, indexing="ij")
SHELL = np.maximum(abs(CX), abs(CY))


def extrapolate(values):
    """Infinite-lattice limit; the block tail has odd inverse powers."""
    sizes = np.array([40, 80, 120])
    sums = np.array([values[SHELL <= k].sum() for k in sizes])
    m = sizes + 0.5
    return np.linalg.solve(np.c_[np.ones(3), 1 / m, 1 / m**3], sums)[0]


def isolated_energy(q, pos):
    """Coulomb sum in real space for one slab, no reciprocal vectors."""
    values = np.zeros(CX.shape)
    for qi, ri in zip(q, pos):
        for qj, rj in zip(q, pos):
            d = ri - rj
            r = np.sqrt((d[0] + CX * SIDE)**2 + (d[1] + CY * SIDE)**2
                        + d[2]**2)
            safe = np.where(r < 1e-12, 1.0, r)
            pair = np.where(r < 1e-12, 1 / (WIDTH * np.sqrt(PI)),
                            erf(safe / (2 * WIDTH)) / safe)
            values += 0.5 * qi * qj * pair
    return extrapolate(values)


def water(tilt_degrees, z):
    t = np.radians(tilt_degrees)
    y, h = HEIGHT_H * np.cos(t), HEIGHT_H * np.sin(t)
    return np.array([[0, 0, z], [HALF_HH, y, z + h], [-HALF_HH, y, z + h]])


def slab(tilt_degrees):
    q = np.array([-2 * Q_H, Q_H, Q_H] * 2)
    pos = np.vstack([water(tilt_degrees, LAYER_Z), water(0.0, -LAYER_Z)])
    return q, pos


# Kernel against its defining integrals.
g_test, z_test = 1.1, 0.8
bessel = mp.quadosc(
    lambda r: r * mp.besselj(0, g_test * r) / mp.sqrt(r * r + z_test**2),
    [0, mp.inf], zeros=lambda k: mp.besseljzero(0, int(k)) / g_test)
assert abs(2 * PI * float(bessel)
           - 2 * PI * np.exp(-g_test * z_test) / g_test) < 1e-6


def kernel_integral(g, gz, cut):
    return quad(lambda z: 4 * PI / g * np.exp(-g * z) * np.cos(gz * z),
                0, cut, epsabs=0, epsrel=1e-11, limit=300)[0]


L_test = 12.0
for n in (0, 1, 2, 3):
    gz = 2 * PI * n / L_test
    ref = kernel_integral(0.3, gz, L_test / 2)
    assert abs(float(slab_kernel(0.3, n, L_test)) - ref) < 1e-8 * abs(ref)
    cut = 0.4 * L_test
    general = 4 * PI / (0.09 + gz**2) * (1 + np.exp(-0.3 * cut) * (
        gz / 0.3 * np.sin(gz * cut) - np.cos(gz * cut)))
    ref = kernel_integral(0.3, gz, cut)
    assert abs(general - ref) < 1e-8 * abs(ref)
    planar = quad(lambda z: -4 * PI * z * np.cos(gz * z), 0, L_test / 2)[0]
    assert abs(float(slab_kernel(0.0, n, L_test)) - planar) < 1e-7
small = 1e-5
finite = kernel_integral(small, 0, L_test / 2) - 2 * PI * L_test / small
assert abs(finite / float(slab_kernel(0.0, 0, L_test)) - 1) < 1e-3
gz = 2 * PI / L_test
near = kernel_integral(small, gz, L_test / 2)
assert abs(near / float(slab_kernel(0.0, 1, L_test)) - 1) < 1e-3
bad_cut = small * kernel_integral(small, gz, 0.4 * L_test)
assert abs(bad_cut / (4 * PI * np.sin(gz * 0.4 * L_test) / gz) - 1) < 1e-3

# Isolated reference, and both kernels at several cell heights.
# The small difference left with the truncated kernel comes from the
# extrapolation of the reference sum.
q, pos = slab(TILT)
dipole = np.sum(q * pos[:, 2])
thickness = np.ptp(pos[:, 2])
e_iso = isolated_energy(q, pos)
scan = []
for length in np.array([3.2, 4.0, 4.8, 6.4]) * nm:
    err_cut = hartree(q, pos, length, slab_kernel)[0] - e_iso
    err_bulk = hartree(q, pos, length, bulk_kernel)[0] - e_iso
    law = -2 * PI * dipole**2 / (AREA * length)
    assert abs(err_cut) < 1e-8
    assert abs(err_bulk - law) < 1e-8
    scan.append((length, err_cut, err_bulk, law))


# Planar potentials, neutral and charged, against direct averages.
def direct_potential(q, pos, z):
    u = z[:, None] - pos[None, :, 2]
    mean_abs = (WIDTH * np.sqrt(2 / PI) * np.exp(-u**2 / (2 * WIDTH**2))
                + u * erf(u / (np.sqrt(2) * WIDTH)))
    return -2 * PI / AREA * mean_abs @ q


_, z, phi = hartree(q, pos, MAIN_L, slab_kernel)
inside = abs(z) <= 1.1001 * nm
profile_error = np.max(abs(phi - direct_potential(q, pos, z))[inside])
assert profile_error < 1e-9
assert np.max(abs(np.roll(phi, len(phi) // 2) + phi)) < 1e-9
q_net = np.array([0.33, -0.10])
pos_net = np.array([[0, 0, 0.65 * nm], [0, 0, -0.30 * nm]])
phi_net = hartree(q_net, pos_net, MAIN_L, slab_kernel)[2]
charged_error = np.max(abs(phi_net - direct_potential(q_net, pos_net, z))[inside])
assert charged_error < 1e-8


def at(values, z_nm):
    return values[np.argmin(abs(z - z_nm * nm))]


step = at(phi, 1.1) - at(phi, -1.1)
assert abs(step - 4 * PI * dipole / AREA) < 1e-9

# False field of the ordinary kernel, from potential and from energy.
phi_bulk = hartree(q, pos, MAIN_L, bulk_kernel)[2]
field = -(at(phi_bulk, -1.1) - at(phi_bulk, -1.6)) / (0.5 * nm)
assert abs(field / (4 * PI * dipole / (AREA * MAIN_L)) - 1) < 1e-6
image_energy, tilted_dipole = [], []
for angle in (TILT - 0.5, TILT + 0.5):
    qt, pt = slab(angle)
    image_energy.append(hartree(qt, pt, MAIN_L, bulk_kernel)[0]
                        - hartree(qt, pt, MAIN_L, slab_kernel)[0])
    tilted_dipole.append(np.sum(qt * pt[:, 2]))
slope = np.diff(image_energy)[0] / np.diff(tilted_dipole)[0]
assert abs(slope / -field - 1) < 1e-3

# A cell that is too short for separated opposite charges.
q_pair = np.array([0.1, -0.1])
gap_pair, short_L = 1.2 * nm, 1.8 * nm
pos_pair = np.array([[0, 0, gap_pair / 2], [0, 0, -gap_pair / 2]])
short_error = (hartree(q_pair, pos_pair, short_L, slab_kernel)[0]
               - isolated_energy(q_pair, pos_pair))
short_law = 2 * PI * 0.1**2 * (short_L - 2 * gap_pair) / AREA
assert abs(short_error / short_law - 1) < 1e-3


# Metal faces free to charge: minimize an explicit plane-wave energy.
def metal_response(kernel):
    n = np.arange(1, 200001)
    gz = 2 * PI * n / MAIN_L
    v = kernel(0.0, n, MAIN_L)
    arm = 0.01 * nm
    sheet = dipole / AREA / arm
    fixed = sheet * (np.exp(-1j * gz * (LAYER_Z + arm))
                     - np.exp(-1j * gz * LAYER_Z))
    metal = np.exp(-1j * gz * METAL / 2) - np.exp(1j * gz * METAL / 2)
    e_minus, e_zero, e_plus = [
        np.sum(v * abs(fixed + s * sheet * metal)**2) / MAIN_L
        for s in (-1, 0, 1)]
    a = (e_plus + e_minus - 2 * e_zero) / 2
    b = (e_plus - e_minus) / 2
    return -b / (2 * a) * sheet, -b**2 / (4 * a)


sigma_bulk, gain_bulk = metal_response(bulk_kernel)
sigma_cut, _ = metal_response(slab_kernel)
m = dipole / AREA
assert abs(sigma_bulk / (m / (MAIN_L - METAL)) - 1) < 1e-3
gain_law = -2 * PI * m**2 * METAL / (MAIN_L * (MAIN_L - METAL))
assert abs(gain_bulk / gain_law - 1) < 1e-3
assert abs(sigma_cut) < 1e-4 * abs(sigma_bulk)
metal_error = -2 * PI * m**2 * AREA / MAIN_L + gain_bulk * AREA

# Rough sizes of effects left out of the rigid-charge model.
# The image energy is for a perfectly ordered layer and depends strongly on
# the position of the image plane, taken here at the metal face.
q_top, p_top = q[:3], pos[:3]
p_image = p_top.copy()
p_image[:, 2] = METAL - p_top[:, 2]
e_both = hartree(np.r_[q_top, -q_top], np.vstack([p_top, p_image]),
                 MAIN_L, slab_kernel)[0]
e_top = hartree(q_top, p_top, MAIN_L, slab_kernel)[0]
image_attraction = 0.5 * (e_both - 2 * e_top)
r_cell = np.hypot(CX, CY)
inverse_cube = np.where(r_cell == 0, 0.0,
                        1 / np.where(r_cell == 0, 1.0, r_cell)**3)
lattice_sum = extrapolate(inverse_cube)
alpha_nm3 = 1.45e-3
depolarization = 1 / (1 + alpha_nm3 * lattice_sum / (SIDE / nm)**3)
temperature, permittivity, molar = 300.0, 78.0, 0.1
kt_mev = sc.k * temperature / sc.e * 1e3
debye_nm = 1e9 * np.sqrt(permittivity * sc.epsilon_0 * sc.k * temperature
                         / (2 * sc.N_A * molar * 1e3 * sc.e**2))
molecular_dipole = 2 * Q_H * HEIGHT_H
debye_unit = 1e-21 / sc.c / sc.e * 1e9
step_per_degree = (4 * PI / AREA * np.diff(tilted_dipole)[0]) * HA
field_v_nm = field * HA * nm

print(f"cell side: {SIDE/nm:.2f} nm; Gaussian width: {WIDTH/nm:.3f} nm")
print(f"grid spacing: {SPACING/nm:.4f} nm")
print(f"H charge: {Q_H:.2f} e; O charge: {-2*Q_H:.2f} e")
print(f"H half distance: {HALF_HH/nm:.3f} nm; H height: {HEIGHT_H/nm:.3f} nm")
print(f"oxygen planes: +/-{LAYER_Z/nm:.2f} nm; upper tilt: {TILT:.0f} deg")
print(f"thickness between outer charge centres: {thickness/nm:.4f} nm")
print(f"molecular dipole: {molecular_dipole/nm/debye_unit:.3f} D")
print(f"normal dipole per cell: {dipole/nm:.6f} e nm")
print(f"normal dipole per cell: {dipole:.5f} e bohr")
print(f"isolated energy, real-space sum: {e_iso:.8f} Ha")
for length, err_cut, err_bulk, law in scan:
    print(f"L={length/nm:.1f} nm: truncated error {err_cut*HA*1e3:.1e} meV")
    print(f"  ordinary error {err_bulk*HA*1e3:.4f} meV, "
          f"law {law*HA*1e3:.4f} meV")
print(f"main cell height: {MAIN_L/nm:.1f} nm")
print(f"kernel at G=0, finite part: "
      f"{float(slab_kernel(0.0, 0, MAIN_L)):.2f} bohr^2")
print(f"kernel at g=0, n=1: {float(slab_kernel(0.0, 1, MAIN_L)):.2f} bohr^2")
print(f"kernel at g=0, n=2: {float(slab_kernel(0.0, 2, MAIN_L)):.2f} bohr^2")
print(f"potential at z=-1.1 nm: {at(phi, -1.1)*HA:.4f} V")
print(f"potential at z=+1.1 nm: {at(phi, 1.1)*HA:.4f} V")
print(f"potential step: {step*HA:.4f} V = {step:.6f} Ha/e")
print(f"largest profile error, neutral: {profile_error*HA:.1e} V")
print(f"largest profile error, charged: {charged_error*HA:.1e} V")
print(f"false field, ordinary kernel: {field_v_nm*10:.3f} MV/cm")
print(f"pair test: charge 0.1 e, distance {gap_pair/nm:.1f} nm, "
      f"L {short_L/nm:.1f} nm")
print(f"pair error: {short_error*HA:.4f} eV, law {short_law*HA:.4f} eV")
print(f"metal thickness: {METAL/nm:.2f} nm")
print(f"false metal charge: {sigma_bulk*nm**2*sc.e*1e20*1e0:.3f} uC/cm2")
print(f"truncated/ordinary metal charge: {abs(sigma_cut/sigma_bulk):.1e}")
print(f"ordinary error with metal response: {metal_error*HA*1e3:.4f} meV")
print(f"water-metal image energy: {image_attraction*HA*1e3:.4f} meV")
print(f"square-lattice dipole sum: {lattice_sum:.4f}")
print(f"rough water polarizability: {alpha_nm3:.5f} nm^3")
print(f"depolarization factor: {depolarization:.3f}")
print(f"step after depolarization: {step*HA*depolarization:.3f} V")
print(f"step change per degree of tilt: {step_per_degree:.4f} V")
print(f"molecular dipole times false field: "
      f"{molecular_dipole*field*HA*1e3:.2f} meV")
print(f"thermal energy at {temperature:.0f} K: {kt_mev:.2f} meV")
print(f"Debye length, {molar:.1f} mol/L, permittivity {permittivity:.0f}: "
      f"{debye_nm:.3f} nm")
print("all good")
```

Printed output:

```
cell side: 0.30 nm; Gaussian width: 0.030 nm
grid spacing: 0.0125 nm
H charge: 0.33 e; O charge: -0.66 e
H half distance: 0.076 nm; H height: 0.059 nm
oxygen planes: +/-0.65 nm; upper tilt: 10 deg
thickness between outer charge centres: 1.3102 nm
molecular dipole: 1.870 D
normal dipole per cell: 0.006762 e nm
normal dipole per cell: 0.12778 e bohr
isolated energy, real-space sum: 0.25463545 Ha
L=3.2 nm: truncated error -1.5e-04 meV
  ordinary error -1.4365 meV, law -1.4364 meV
L=4.0 nm: truncated error -1.5e-04 meV
  ordinary error -1.1493 meV, law -1.1491 meV
L=4.8 nm: truncated error -1.5e-04 meV
  ordinary error -0.9577 meV, law -0.9576 meV
L=6.4 nm: truncated error -1.5e-04 meV
  ordinary error -0.7183 meV, law -0.7182 meV
main cell height: 4.0 nm
kernel at G=0, finite part: -8975.06 bohr^2
kernel at g=0, n=1: 3637.46 bohr^2
kernel at g=0, n=2: 0.00 bohr^2
potential at z=-1.1 nm: -0.6798 V
potential at z=+1.1 nm: 0.6798 V
potential step: 1.3595 V = 0.049961 Ha/e
largest profile error, neutral: 2.8e-14 V
largest profile error, charged: 1.2e-13 V
false field, ordinary kernel: 3.399 MV/cm
pair test: charge 0.1 e, distance 1.2 nm, L 1.8 nm
pair error: -0.6032 eV, law -0.6032 eV
metal thickness: 0.80 nm
false metal charge: 0.376 uC/cm2
truncated/ordinary metal charge: 1.3e-14
ordinary error with metal response: -1.4364 meV
water-metal image energy: -0.1270 meV
square-lattice dipole sum: 9.0336
rough water polarizability: 0.00145 nm^3
depolarization factor: 0.673
step after depolarization: 0.915 V
step change per degree of tilt: 0.1346 V
molecular dipole times false field: 13.23 meV
thermal energy at 300 K: 25.85 meV
Debye length, 0.1 mol/L, permittivity 78: 0.962 nm
all good
```
